# The Lany-Zunger Shape Coefficient for a Simple-Cubic Defect Supercell: test program

```python
"""
Shape coefficient of the Lany-Zunger image-charge term, simple cubic cell.

Result under test:
    E_LZ = [1 + c (1 - 1/eps)] q^2 alpha / (2 eps L),  c = -pi/(3 alpha)
It follows when the second moment of the uniform part of the screening
charge is put into the Makov-Payne quadrupole term. The program also tests
that the energy of a linear dielectric has the leading correction
q^2 alpha/(2 eps L) without reduction, so that the reduced term needs a
potential alignment beside it.

Symbols: q defect charge (units of e), L cell edge, eps dielectric constant,
alpha Madelung constant of a point charge in a neutralizing background,
s Gaussian width of the defect charge, lam length of the screening cloud.
Reduced units: e^2/(4 pi eps0) = 1, lengths in nm unless scaled by L.
"""
from itertools import product
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import erf, erfc

pi = np.pi
coulomb = constants.e / (4 * pi * constants.epsilon_0) * 1e9  # eV nm


def periodic_potential(points, tensor=np.eye(3), eta=2.0):
    """Zero-average potential of unit charges on a unit cubic lattice.
    At a lattice point the charge's own singular potential is left out."""
    points = np.atleast_2d(np.asarray(points, float))
    inverse = np.linalg.inv(tensor)
    root_det = np.sqrt(np.linalg.det(tensor))
    total = np.full(len(points), -pi / eta**2)
    for n in product(range(-4, 5), repeat=3):
        n = np.array(n, float)
        d = points + n
        rho = np.sqrt(np.sum((d @ inverse) * d, axis=1))
        away = rho > 1e-12
        safe = np.where(away, rho, 1.0)
        total += np.where(away, erfc(eta * safe) / safe,
                          -2 * eta / np.sqrt(pi)) / root_det
        if n.any():
            g = 2 * pi * n
            gg = g @ tensor @ g
            total += 4*pi*np.exp(-gg/(4*eta**2))/gg*np.cos(points @ g)
    return total


# Madelung constant, with a change of the Ewald splitting as convergence test
origin = np.zeros((1, 3))
alpha = -periodic_potential(origin)[0]
alpha_shift = abs(alpha + periodic_potential(origin, eta=1.7)[0])
assert alpha_shift < 1e-9
c_shape = -pi / (3 * alpha)

# Direct sum of neutral cells: point charge plus uniform cube of charge -1
x10, w10 = np.polynomial.legendre.leggauss(10)
x10, w10 = x10 / 2, w10 / 2
cube = np.array(list(product(x10, repeat=3)))
cube_w = np.array([a*b*c for a, b, c in product(w10, repeat=3)])
x40, w40 = np.polynomial.legendre.leggauss(40)
x40, w40 = x40 / 2, w40 / 2
face = np.sum(np.outer(w40, w40)
              / np.sqrt(x40[:, None]**2 + x40[None, :]**2 + 0.25))
own_cube = 1.5 * face  # integral of 1/r over the unit cube
n_small, n_large = 5, 10
sum_small = sum_large = -own_cube
for n in product(range(-n_large, n_large + 1), repeat=3):
    if n == (0, 0, 0):
        continue
    d = cube - np.array(n)
    term = (1/np.sqrt(n[0]**2 + n[1]**2 + n[2]**2)
            - cube_w @ (1/np.sqrt(np.sum(d*d, axis=1))))
    sum_large += term
    if max(abs(i) for i in n) <= n_small:
        sum_small += term
ratio = ((n_large + 0.5) / (n_small + 0.5))**2
direct_sum = sum_large + (sum_large - sum_small) / (ratio - 1)
mean_potential = direct_sum + alpha
assert abs(mean_potential - pi / 6) < 1e-4


def reciprocal_grid(length, width):
    """Nonzero reciprocal vectors needed for a Gaussian of given width."""
    nmax = int(np.ceil(6 * length / (2 * pi * width)))
    k = 2 * pi / length * np.arange(-nmax, nmax + 1)
    gx, gy, gz = np.meshgrid(k, k, k, indexing="ij")
    g2 = gx**2 + gy**2 + gz**2
    keep = g2 > 1e-12
    return gx[keep], gy[keep], gz[keep], g2[keep]


# Quadrupole term in vacuum: six displaced Gaussians of total charge one
width, shift = 0.04, 0.06
gx, gy, gz, g2 = reciprocal_grid(1.0, width)
form = (np.cos(gx*shift) + np.cos(gy*shift) + np.cos(gz*shift)) / 3
form = form * np.exp(-width**2 * g2 / 2)
energy_periodic = 2 * pi * np.sum(form**2 / g2)
centres = np.vstack([shift * np.eye(3), -shift * np.eye(3)])
energy_isolated = 0.0
for a in centres:
    for b in centres:
        r = np.linalg.norm(a - b)
        pair = erf(r/(2*width))/r if r > 1e-12 else 1/(width*np.sqrt(pi))
        energy_isolated += pair / 72
moment = 3 * width**2 + shift**2
quad_direct = energy_isolated - energy_periodic - alpha / 2
quad_formula = -2 * pi * moment / 3
assert abs(quad_direct - quad_formula) < 1e-4

# Example parameters (rough values for a hafnium-dioxide-like gate oxide)
q, L, eps, eps_fixed = 2, 1.0, 20.0, 5.0
s, lam = 0.05, 0.05
screen = 1 - 1 / eps

# Screening charge in the periodic cell: plateau and second moment
N = 64
k = 2 * pi * np.fft.fftfreq(N, d=L / N)
k2 = k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2
induced_k = -screen * np.exp(-s**2 * k2 / 2) / (1 + lam**2 * k2) / L**3
induced_k[0, 0, 0] = 0.0  # response cannot change the total charge
induced = np.fft.ifftn(induced_k).real * N**3
plateau = induced[N//2, N//2, N//2] * L**3 / screen
plateau_face = induced[N//2, 0, 0] * L**3 / screen
x = np.fft.fftfreq(N) * L
r2 = x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2
moment_cell = np.sum(induced * r2) * (L / N)**3 / screen
moment_expected = L**2 / 4 - 3 * s**2 - 6 * lam**2
assert abs(plateau - 1) < 1e-3
assert abs(moment_cell / moment_expected - 1) < 2e-3
c_cloud = -4 * pi * moment_cell / (3 * alpha * L**2)


def screened_factor(k_squared):
    """Squared Gaussian form factor times the inverse dielectric function."""
    local = lam**2 * k_squared / (1 + lam**2 * k_squared)
    return np.exp(-s**2 * k_squared) * (1 / eps + screen * local)


def true_correction(length):
    """Isolated minus periodic energy of the screened unit charge."""
    g2 = reciprocal_grid(length, s)[3]
    periodic = 2 * pi / length**3 * np.sum(screened_factor(g2) / g2)
    isolated = quad(lambda kk: screened_factor(kk**2), 0, 8 / s,
                    epsabs=1e-11, epsrel=1e-11, limit=300)[0] / pi
    return isolated - periodic


local_coefficient = 2 * pi * (screen * lam**2 - s**2 / eps)
corrections = {}
for length in (1.0, 1.5, 2.0):
    corrections[length] = true_correction(length)
    formula = alpha / (2 * eps * length) + local_coefficient / length**3
    assert abs(corrections[length] - formula) < 1e-6
# leading coefficient from the energies alone (terms 1/L and 1/L^3)
matrix = np.array([[1.0, 1.0], [1 / 2.0, 1 / 8.0]])
leading = np.linalg.solve(matrix, [corrections[1.0], corrections[2.0]])[0]
c_energy = (leading / (alpha / (2 * eps)) - 1) / screen
assert abs(c_energy) < 1e-3


def alignment(x_radius):
    """Mean of minus the potential outside a sphere, units q/(eps L)."""
    inside = (2*pi*x_radius**2 - 4*pi/3*alpha*x_radius**3
              + 8*pi**2/15*x_radius**5)
    return inside / (1 - 4 * pi / 3 * x_radius**3)


# Alignment formula against direct averaging of the lattice potential
M = 24
mid = (np.arange(M) + 0.5) / (2 * M)
octant = np.array(list(product(mid, repeat=3)))
octant_potential = periodic_potential(octant)
octant_r = np.linalg.norm(octant, axis=1)
averages = {}
for radius in (0.3, 0.5):
    averages[radius] = -octant_potential[octant_r > radius].mean()
    # tolerance: stepped edge of the sphere on the averaging grid
    assert abs(averages[radius] - alignment(radius)) < 0.01

# Alignment sampled at the sites of a 2x2x2 fluorite cell, vacancy at origin
cations = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
anions = list(product((1, 3), repeat=3))
sites = []
for cell in product((0, 4), repeat=3):
    for atom in cations + anions:
        sites.append([(c + a - 1) / 8 for c, a in zip(cell, atom)])
sites = np.array(sites)
sites -= np.round(sites)
site_r = np.linalg.norm(sites, axis=1)
sites, site_r = sites[site_r > 1e-9], site_r[site_r > 1e-9]
assert len(sites) == 95
site_potential = periodic_potential(sites)
near_cut, far_cut = 0.23, 0.49
site_near = -site_potential[site_r > near_cut].mean()
site_far = -site_potential[site_r > far_cut].mean()
assert site_far > site_near


def full_term(dielectric, length=L):
    return coulomb * q**2 * alpha / (2 * dielectric * length)


def reduced_factor(dielectric):
    return 1 + c_shape * (1 - 1 / dielectric)


unit = coulomb * q**2 / (eps * L)
full = full_term(eps)
reduced = full * reduced_factor(eps)
align_half = unit * alignment(0.5)
full_5 = full_term(eps_fixed)
reduced_5 = full_5 * reduced_factor(eps_fixed)
align_5 = coulomb * q**2 / (eps_fixed * L) * alignment(0.5)

# Fixed exclusion radius: the sum tends to the reduced law in large cells
fixed_radius = 0.3
trend = {}
for length in (1.0, 2.0, 4.0, 100.0):
    trend[length] = (reduced_factor(eps)
                     + 2 * alignment(fixed_radius / length) / alpha)
assert abs(trend[100.0] - reduced_factor(eps)) < 1e-3

# Sizes of neglected effects
tensor = np.diag([1.2, 1.0, 0.8])
aniso = -periodic_potential(origin, tensor)[0]
assert abs(aniso + periodic_potential(origin, tensor, eta=1.8)[0]) < 1e-8
aniso_shift = full * (aniso / alpha - 1)
local_shift = coulomb * q**2 * local_coefficient / L**3
gate_distance = 1.0
gate_image = -coulomb * q**2 / (4 * eps * gate_distance)

print(f"Madelung constant alpha: {alpha:.6f} (dimensionless)")
print(f"Shift of alpha with Ewald splitting: {alpha_shift:.1e}")
print(f"Shape coefficient c = -pi/(3 alpha): {c_shape:.5f}")
print(f"pi/6: {pi/6:.5f}")
print(f"Mean potential, direct sum of neutral cubes: "
      f"{mean_potential:.5f} q/L")
print(f"Vacuum test, Gaussian width: {width:.2f} L")
print(f"Vacuum test, Gaussian displacement: {shift:.2f} L")
print(f"Vacuum quadrupole term, from energies: {quad_direct:.5f} q^2/L")
print(f"Vacuum quadrupole term, from formula: {quad_formula:.5f} q^2/L")
print(f"Coulomb constant e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"Defect charge q: {q} e")
print(f"Cell edge L: {L:.2f} nm")
print(f"Dielectric constant, relaxed ions: {eps:.1f}")
print(f"Dielectric constant, fixed ions: {eps_fixed:.1f}")
print(f"Defect charge width s: {s:.3f} nm")
print(f"Screening cloud length lam: {lam:.3f} nm")
print(f"Screening density at cell corner / uniform value: {plateau:.4f}")
print(f"Screening density at face centre / uniform value: "
      f"{plateau_face:.4f}")
print(f"Second moment/(q(1-1/eps)), ideal uniform: {L**2/4:.4f} nm^2")
print(f"Second moment/(q(1-1/eps)), with cloud: {moment_cell:.4f} nm^2")
print(f"Shape coefficient with finite cloud: {c_cloud:.4f}")
print(f"Shape coefficient found from model energies: {c_energy:.5f}")
print(f"Full correction, eps relaxed: {full:.4f} eV")
print(f"Reduction factor, eps relaxed: {reduced_factor(eps):.4f}")
print(f"Reduced (Lany-Zunger) term, eps relaxed: {reduced:.4f} eV")
print(f"Part removed by shape term: {full-reduced:.4f} eV")
print(f"Alignment number outside R = L/2: {alignment(0.5):.5f} q/(eps L)")
print(f"Same by grid average: {averages[0.5]:.4f} q/(eps L)")
print(f"Alignment number outside R = 0.3 L: {alignment(0.3):.4f} q/(eps L)")
print(f"Same by grid average: {averages[0.3]:.4f} q/(eps L)")
print(f"Alignment energy, R = L/2: {align_half:.4f} eV")
print(f"Reduced term plus alignment, R = L/2: {reduced+align_half:.4f} eV")
print(f"Its ratio to full correction: {(reduced+align_half)/full:.4f}")
print(f"Fluorite sites beyond {near_cut*L:.2f} nm: "
      f"{np.sum(site_r > near_cut)}")
print(f"Alignment energy from these sites: {unit*site_near:.4f} eV")
print(f"Fluorite sites beyond {far_cut*L:.2f} nm: "
      f"{np.sum(site_r > far_cut)}")
print(f"Alignment energy from these sites: {unit*site_far:.4f} eV")
for length in (1.0, 2.0, 4.0, 100.0):
    print(f"(Reduced + alignment)/full, R = {fixed_radius} nm, "
          f"L = {length:.0f} nm: {trend[length]:.4f}")
print(f"Full correction, fixed ions: {full_5:.4f} eV")
print(f"Reduced term, fixed ions: {reduced_5:.4f} eV")
print(f"Reduced plus alignment R = L/2, fixed ions: "
      f"{reduced_5+align_5:.4f} eV")
print(f"Its ratio to full correction: {(reduced_5+align_5)/full_5:.4f}")
print(f"Neglected: anisotropy, tensor/eps = {np.diag(tensor).tolist()}: "
      f"{aniso_shift:+.4f} eV")
print(f"Neglected: finite cloud and charge width: {local_shift:+.4f} eV")
print(f"Neglected: metal gate at {gate_distance:.1f} nm: "
      f"{gate_image:+.4f} eV")
print("no test failed")
```

Running it gives:

```
Madelung constant alpha: 2.837297 (dimensionless)
Shift of alpha with Ewald splitting: 0.0e+00
Shape coefficient c = -pi/(3 alpha): -0.36908
pi/6: 0.52360
Mean potential, direct sum of neutral cubes: 0.52360 q/L
Vacuum test, Gaussian width: 0.04 L
Vacuum test, Gaussian displacement: 0.06 L
Vacuum quadrupole term, from energies: -0.01763 q^2/L
Vacuum quadrupole term, from formula: -0.01759 q^2/L
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
Defect charge q: 2 e
Cell edge L: 1.00 nm
Dielectric constant, relaxed ions: 20.0
Dielectric constant, fixed ions: 5.0
Defect charge width s: 0.050 nm
Screening cloud length lam: 0.050 nm
Screening density at cell corner / uniform value: 1.0000
Screening density at face centre / uniform value: 0.9905
Second moment/(q(1-1/eps)), ideal uniform: 0.2500 nm^2
Second moment/(q(1-1/eps)), with cloud: 0.2276 nm^2
Shape coefficient with finite cloud: -0.3361
Shape coefficient found from model energies: 0.00000
Full correction, eps relaxed: 0.4086 eV
Reduction factor, eps relaxed: 0.6494
Reduced (Lany-Zunger) term, eps relaxed: 0.2653 eV
Part removed by shape term: 0.1433 eV
Alignment number outside R = L/2: 0.52410 q/(eps L)
Same by grid average: 0.5242 q/(eps L)
Alignment number outside R = 0.3 L: 0.2902 q/(eps L)
Same by grid average: 0.2908 q/(eps L)
Alignment energy, R = L/2: 0.1509 eV
Reduced term plus alignment, R = L/2: 0.4162 eV
Its ratio to full correction: 1.0188
Fluorite sites beyond 0.23 nm: 91
Alignment energy from these sites: 0.0558 eV
Fluorite sites beyond 0.49 nm: 53
Alignment energy from these sites: 0.1422 eV
(Reduced + alignment)/full, R = 0.3 nm, L = 1 nm: 0.8539
(Reduced + alignment)/full, R = 0.3 nm, L = 2 nm: 0.7221
(Reduced + alignment)/full, R = 0.3 nm, L = 4 nm: 0.6708
(Reduced + alignment)/full, R = 0.3 nm, L = 100 nm: 0.6494
Full correction, fixed ions: 1.6342 eV
Reduced term, fixed ions: 1.1517 eV
Reduced plus alignment R = L/2, fixed ions: 1.7555 eV
Its ratio to full correction: 1.0742
Neglected: anisotropy, tensor/eps = [1.2, 1.0, 0.8]: +0.0012 eV
Neglected: finite cloud and charge width: +0.0814 eV
Neglected: metal gate at 1.0 nm: -0.0720 eV
no test failed
```
